# The Anisotropic Nuclear g Tensor in the NV m = 0 Manifold: test program

```python
"""Nuclear g tensor in the m = 0 state of a spin triplet with splitting D.

H = D Sz^2 + ge muB B.S + S.A.I - gn muN B.I + Q Iz^2
Claim, for weak field and hyperfine coupling compared with D:
    H(m=0, linear in B) = -muN B.g.I
    g = gn*1 + 2 ge (muB/muN) P A / D,   P = diag(1, 1, 0)
The first index of A belongs to the electron spin S, the second to I.
All energies are in eV. A field is represented by the vector muB*B in eV.
The claim is tested against diagonalization of the full Hamiltonian.
"""
import numpy as np
from scipy import constants as const

GE = abs(const.physical_constants["electron g factor"][0])
MASS_RATIO = const.physical_constants["proton-electron mass ratio"][0]
MUB_EV_T = const.physical_constants["Bohr magneton in eV/T"][0]
H_EV_S = const.h / const.e
P = np.diag([1.0, 1.0, 0.0])


def spin_matrices(spin):
    m = np.arange(spin, -spin - 1, -1)
    plus = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]


S = spin_matrices(1.0)


def full_hamiltonian(D, A, gn, field, spin=0.5, Q=0.0):
    I = spin_matrices(spin)
    one_n = np.eye(len(I[0]))
    H = np.kron(D * S[2] @ S[2], one_n).astype(complex)
    H += np.kron(np.eye(3), Q * I[2] @ I[2])
    for i in range(3):
        H += GE * field[i] * np.kron(S[i], one_n)
        H -= gn * field[i] / MASS_RATIO * np.kron(np.eye(3), I[i])
        for j in range(3):
            H += A[i, j] * np.kron(S[i], I[j])
    return H


def effective_hamiltonian(H):
    """Exact levels, carried to m = 0 by symmetric orthonormalization."""
    n = len(H) // 3
    energy, vectors = np.linalg.eigh(H)
    left, _, right = np.linalg.svd(vectors[n:2 * n, :n])
    U = left @ right
    return U @ np.diag(energy[:n]) @ U.conj().T


def numerical_g(D, A, gn, spin=0.5, Q=0.0, bias=(0.0, 0.0, 0.0)):
    """g from central field differences of the effective Hamiltonian."""
    I = spin_matrices(spin)
    norm = spin * (spin + 1) * (2 * spin + 1) / 3
    step = 2e-9
    g = np.zeros((3, 3))
    for i in range(3):
        shift = step * np.eye(3)[i]
        up = effective_hamiltonian(
            full_hamiltonian(D, A, gn, np.array(bias) + shift, spin, Q))
        down = effective_hamiltonian(
            full_hamiltonian(D, A, gn, np.array(bias) - shift, spin, Q))
        slope = (up - down) / (2 * step)
        for j in range(3):
            g[i, j] = -MASS_RATIO * np.trace(slope @ I[j]).real / norm
    return g


def leading_g(D, A, gn):
    return gn * np.eye(3) + 2 * GE * MASS_RATIO * P @ A / D


def next_correction(D, A):
    C = np.array([np.cross(A[1], A[2]), np.cross(A[2], A[0]),
                  np.cross(A[0], A[1])])
    return GE * MASS_RATIO / D**2 * (2 * P - np.eye(3)) @ C


def exact_splitting(D, A, gn, field):
    levels = np.linalg.eigvalsh(full_hamiltonian(D, A, gn, field))
    return levels[1] - levels[0]


# Model parameters
D = 1.2e-5
gn = 1.4
A_side, A_axis, tilt_deg = 4e-8, 6e-8, 60.0
tilt = np.radians(tilt_deg)
u = np.array([np.sin(tilt), 0.0, np.cos(tilt)])
A = A_side * np.eye(3) + (A_axis - A_side) * np.outer(u, u)
field_energy = 1e-7

# The g tensor of the example, leading and next order
g_lead = leading_g(D, A, gn)
g_corr = next_correction(D, A)
g_num = numerical_g(D, A, gn)
assert np.max(abs(g_num - g_lead)) < 0.1
assert np.max(abs(g_num - g_lead - g_corr)) < 2e-3

# General non-symmetric hyperfine matrix: errors must fall with the right power
A_general = 1e-7 * np.array([[2.0, 0.5, -0.7], [-0.4, 1.5, 0.9],
                             [0.8, -0.6, 1.8]])
err_lead, err_next = [], []
for scale in (1.0, 0.5):
    As = scale * A_general
    residual = numerical_g(D, As, 0.0) - leading_g(D, As, 0.0)
    err_lead.append(np.linalg.norm(residual))
    err_next.append(np.linalg.norm(residual - next_correction(D, As)))
ratio_lead = err_lead[0] / err_lead[1]
ratio_next = err_next[0] / err_next[1]
assert 3.5 < ratio_lead < 4.5
assert ratio_next > 6.0

# Finite axial field, weak hyperfine coupling so that A/D errors are small
A_weak = A / 10
bz = 0.3 * D
axial_factor = D**2 / (D**2 - bz**2)
g_bias = numerical_g(D, A_weak, gn, bias=(0.0, 0.0, bz / GE))
gain_bias = (g_bias - gn * np.eye(3))[:2]
gain_zero = (leading_g(D, A_weak, gn) - gn * np.eye(3))[:2]
assert np.max(abs(gain_bias - axial_factor * gain_zero)) < (
    3e-3 * np.max(abs(gain_bias)))

# Electron polarization in a transverse field is the cause of the enhancement
def polarization(b):
    _, vectors = np.linalg.eigh(D * S[2] @ S[2] + b * S[0])
    ground = vectors[:, 0]
    return np.array([(ground.conj() @ s @ ground).real for s in S])


b_small, b_strong = 1e-3 * D, 0.3 * D
assert abs(polarization(b_small)[0] / (-2 * b_small / D) - 1) < 1e-5
pol_strong = polarization(b_strong)
assert abs(pol_strong[0] + 2 * b_strong / np.hypot(D, 2 * b_strong)) < 1e-12
strong_field = np.array([b_strong / GE, 0.0, 0.0])
nuclear_vector = pol_strong @ A_weak - gn * strong_field / MASS_RATIO
split_strong = exact_splitting(D, A_weak, gn, strong_field)
assert abs(np.linalg.norm(nuclear_vector) / split_strong - 1) < 3e-3

# No zero-field splitting for a spin-1/2 nucleus
assert exact_splitting(D, A, gn, np.zeros(3)) < 1e-17

# Spin-1 nucleus with negative axial hyperfine coupling and quadrupole term
gn1, A1_perp, A1_par, Q1 = 0.4, -1.0e-8, -1.2e-8, -2.0e-8
A1 = np.diag([A1_perp, A1_perp, A1_par])
g1_lead = leading_g(D, A1, gn1)
g1_num = numerical_g(D, A1, gn1, spin=1.0, Q=Q1)
assert np.max(abs(g1_num - g1_lead)) < 0.01
H1 = effective_hamiltonian(
    full_hamiltonian(D, A1, gn1, np.zeros(3), 1.0, Q1))
quad_shift_num = (H1[0, 0] - H1[1, 1]).real - Q1
quad_shift = A1_perp**2 / D
assert abs(quad_shift_num / quad_shift - 1) < 0.01

# Splitting of the spin-1/2 nucleus against field direction
rows = []
for angle in (0, 30, 60, 90):
    t = np.radians(angle)
    n = np.array([np.sin(t), 0.0, np.cos(t)])
    unit = field_energy / MASS_RATIO
    lead = unit * np.linalg.norm(n @ g_lead)
    improved = unit * np.linalg.norm(n @ (g_lead + g_corr))
    exact = exact_splitting(D, A, gn, field_energy * n)
    assert abs(improved / exact - 1) < 3e-3
    assert abs(lead / exact - 1) < (0.06 if angle == 0 else 0.01)
    rows.append((angle, lead, improved, exact))

# An isotropic hyperfine coupling still gives an anisotropic g tensor
g_iso = numerical_g(D, A_side * np.eye(3), gn)
assert g_iso[0, 0] > 10 * g_iso[2, 2]


def show_matrix(label, matrix, form):
    for name, row in zip("xyz", matrix):
        print(f"{label} row {name}:", *[format(x + 0.0, form) for x in row])


print(f"electron g factor (magnitude): {GE:.6f}")
print(f"proton-electron mass ratio M: {MASS_RATIO:.4f}")
print(f"D: {D:.3e} eV; bare nuclear g: {gn:.2f}")
print(f"hyperfine principal values: {A_side:.2e}, {A_side:.2e}, "
      f"{A_axis:.2e} eV")
print(f"tilt of unique hyperfine axis from z: {tilt_deg:.0f} degrees")
show_matrix("A (eV)", A, ".4e")
print(f"factor 2 ge M: {2 * GE * MASS_RATIO:.2f}")
show_matrix("g leading", g_lead, ".4f")
show_matrix("g next correction", g_corr, ".4f")
show_matrix("g from diagonalization", g_num, ".4f")
print(f"field energy muB B: {field_energy:.2e} eV "
      f"= field {1e3 * field_energy / MUB_EV_T:.4f} mT")
print(f"electron Zeeman energy over D: {GE * field_energy / D:.5f}")
print("splittings (eV): angle from z in degrees, leading, improved, exact")
for angle, lead, improved, exact in rows:
    print(f"  {angle:2d}  {lead:.4e}  {improved:.4e}  {exact:.4e}")
print(f"exact splitting at 90 degrees: {rows[-1][3] / H_EV_S / 1e3:.2f} kHz")
print(f"isotropic A = {A_side:.1e} eV, numerical g_xx, g_zz: "
      f"{g_iso[0, 0]:.4f}, {g_iso[2, 2]:.4f}")
print(f"error ratio on halving A: leading {ratio_lead:.3f}, "
      f"improved {ratio_next:.3f}")
print(f"axial field with bz/D = {bz / D:.2f}: predicted gain factor "
      f"{axial_factor:.4f}, numerical {gain_bias[0, 0] / gain_zero[0, 0]:.4f}")
print(f"transverse field with b/D = {b_strong / D:.2f}: <Sx> = "
      f"{pol_strong[0]:.5f}, linear estimate {-2 * b_strong / D:.5f}")
print(f"spin-1 nucleus: bare g {gn1:.2f}, A_perp {A1_perp:.2e} eV, "
      f"A_par {A1_par:.2e} eV, Q {Q1:.2e} eV")
print(f"spin-1 transverse g: formula {g1_lead[0, 0]:.4f}, "
      f"numerical {g1_num[0, 0]:.4f}")
print(f"spin-1 axial g: formula {g1_lead[2, 2]:.4f}, "
      f"numerical {g1_num[2, 2]:.4f}")
print(f"spin-1 quadrupole shift: formula {quad_shift:.4e} eV, "
      f"numerical {quad_shift_num:.4e} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
electron g factor (magnitude): 2.002319
proton-electron mass ratio M: 1836.1527
D: 1.200e-05 eV; bare nuclear g: 1.40
hyperfine principal values: 4.00e-08, 4.00e-08, 6.00e-08 eV
tilt of unique hyperfine axis from z: 60 degrees
A (eV) row x: 5.5000e-08 0.0000e+00 8.6603e-09
A (eV) row y: 0.0000e+00 4.0000e-08 0.0000e+00
A (eV) row z: 8.6603e-09 0.0000e+00 4.5000e-08
factor 2 ge M: 7353.13
g leading row x: 35.1018 0.0000 5.3067
g leading row y: 0.0000 25.9104 0.0000
g leading row z: 0.0000 0.0000 1.4000
g next correction row x: 0.0460 0.0000 -0.0088
g next correction row y: 0.0000 0.0613 0.0000
g next correction row z: 0.0088 0.0000 -0.0562
g from diagonalization row x: 35.1473 0.0000 5.2978
g from diagonalization row y: 0.0000 25.9714 0.0000
g from diagonalization row z: 0.0089 0.0000 1.3436
field energy muB B: 1.00e-07 eV = field 1.7276 mT
electron Zeeman energy over D: 0.01669
splittings (eV): angle from z in degrees, leading, improved, exact
   0  7.6246e-11  7.3189e-11  7.3175e-11
  30  9.7876e-10  9.7978e-10  9.7987e-10
  60  1.6805e-09  1.6826e-09  1.6820e-09
  90  1.9334e-09  1.9358e-09  1.9348e-09
exact splitting at 90 degrees: 467.83 kHz
isotropic A = 4.0e-08 eV, numerical g_xx, g_zz: 25.9511, 1.3590
error ratio on halving A: leading 3.978, improved 8.068
axial field with bz/D = 0.30: predicted gain factor 1.0989, numerical 1.0991
transverse field with b/D = 0.30: <Sx> = -0.51450, linear estimate -0.60000
spin-1 nucleus: bare g 0.40, A_perp -1.00e-08 eV, A_par -1.20e-08 eV, Q -2.00e-08 eV
spin-1 transverse g: formula -5.7276, numerical -5.7245
spin-1 axial g: formula 0.4000, numerical 0.3975
spin-1 quadrupole shift: formula 8.3333e-12 eV, numerical 8.3583e-12 eV
ALL CHECKS PASSED
```
